# Russian roulette on particle weights in ballistic transport

A precursor gas enters a closed cylindrical hole of diameter $D$ and depth $L$. Molecules fly in straight lines between surfaces. At each collision a molecule sticks with constant probability $\beta$; otherwise it leaves with the diffuse (cosine) distribution. Entering molecules are spread evenly over the opening and also have the cosine distribution. We want the mean fraction of them that sticks in the lower half of the hole, bottom included.

A weighted simulation does not end a path when a molecule sticks. The particle starts with weight 1. At each collision it deposits the fraction $\beta$ of its present weight and carries on with the fraction $1-\beta$, until it escapes through the opening. With $t_n=1$ if collision $n$ lies in the lower half and $t_n=0$ otherwise, the score of a path is

$$T_0=\sum_n \beta(1-\beta)^{n-1}t_n .$$

A real molecule on this path would stick at collision $n$ with probability $\beta(1-\beta)^{n-1}$, so $T_0$ is its probability of sticking in the lower half, and the average of $T_0$ over paths is the wanted fraction.

Long paths cost computing time while their weights become small. Russian roulette ends many of them: a particle of weight $w$ is either promoted to a chosen weight $w_0\ge w$ or deleted.

## (a) One roulette

**Find the promotion probability $p$ that preserves the mean weight, and the variance of the new weight $W'$. Examine small $w$ and $w$ near $w_0$.**

**Solution.** The two outcomes are $w_0$ with probability $p$ and $0$ with probability $1-p$. The mean is

$$E[W']=p\,w_0+(1-p)\cdot 0=p\,w_0 .$$

Setting this equal to $w$ leaves one choice, $p=w/w_0$. It is a probability if $0\le w\le w_0$. For $w>w_0$ it would exceed 1, and the rule has no meaning.

The second moment is $E[W'^2]=p\,w_0^2=w\,w_0$. Hence

$$\mathrm{Var}\,W'=E[W'^2]-(E[W'])^2=w\,w_0-w^2=w(w_0-w).$$

Before the roulette the weight was a known number with zero variance, so all of this is added. Its derivative with respect to $w$, $w_0-2w$, vanishes at $w=w_0/2$, where the variance has its largest value, $w_0^2/4$.

At $w=w_0$ promotion is certain and the variance is zero. As $w\to0$ the variance also tends to zero, but relative to the squared mean it is

$$\frac{w(w_0-w)}{w^2}=\frac{w_0}{w}-1 ,$$

which grows without bound: nearly all such particles vanish, and a rare survivor carries the weight of many. For $M$ particles of equal weight $w$ with independent roulettes, means and variances add. The total weight has mean $Mw$ and variance $Mw(w_0-w)$, so its relative standard deviation is $\sqrt{(w_0/w-1)/M}$. The mean number of survivors is $Mw/w_0$. At fixed $w$, a larger $w_0$ therefore leaves fewer particles and more noise.

## (b) An incoming weight that is itself random

**Let the weight before the roulette be a random variable $W$ with $0\le W\le w_0$. By how much does the variance rise?**

**Solution.** For each value of $W$, part (a) gives $E[W'|W]=W$ and $E[W'^2|W]=w_0W$. Averaging over $W$,

$$\mathrm{Var}\,W'=w_0E[W]-(E[W])^2,\qquad \mathrm{Var}\,W=E[W^2]-(E[W])^2 .$$

The squared means cancel in the difference:

$$\mathrm{Var}\,W'-\mathrm{Var}\,W=E[w_0W-W^2]=E[W(w_0-W)].$$

As a case, take the density $2w/w_0^2$ on $(0,w_0)$. Then $E[W]=2w_0/3$ and $E[W^2]=w_0^2/2$. The initial variance is $(1/2-4/9)w_0^2=w_0^2/18$, and the added one is $(2/3-1/2)w_0^2=w_0^2/6$. Their sum is $2w_0^2/9$. Directly, a particle is promoted with overall probability $2/3$, which gives $w_0^2\cdot\tfrac23\cdot\tfrac13=2w_0^2/9$, the same value.

## (c) From the weight to the tally

**A particle has already scored $B$ when it meets its one roulette with weight $w$. On the rest of its path it would score $S$ per unit weight. Find the rise in the variance of the total score.**

**Solution.** Let $\omega$ denote the whole path, continued in thought even if the particle is deleted. Two conditions are needed. The path must not depend on the weight, and the random number of the roulette must be independent of the path. Then $\omega$ fixes $B$, $w$ and $S$, and the roulette decides $W'$ alone:

$$T=B+W'S=T_0+(W'-w)S,\qquad T_0=B+wS .$$

Part (a) gives $E[W'-w\,|\,\omega]=0$. Therefore $E[T|\omega]=T_0$, and the mean tally is unchanged. The covariance of $T_0$ with the extra term is

$$E[T_0(W'-w)S]-E[T_0]\,E[(W'-w)S]=0,$$

because in both expectations we may first average over the roulette at fixed path. What remains is the variance of the extra term, which has zero mean:

$$\mathrm{Var}\,T-\mathrm{Var}\,T_0=E[(W'-w)^2S^2]=E[w(w_0-w)S^2].$$

If $w$ is the same for all paths that reach the roulette, this is $w(w_0-w)E[S^2]$, with $S=0$ for paths that escaped earlier.

The mean square enters, not the square of the mean. Since $E[S^2]=(E[S])^2+\mathrm{Var}\,S$, differences between later paths amplify the noise. With $B=0$, $S=1$ and the same $w$ on every path, the tally simply reads the weight, and part (a) returns.

## (d) Repeated roulette

**A surviving particle loses weight again and meets further roulettes. Extend the result.**

**Solution.** Let $W_k$ and $W'_k$ be the weights just before and after roulette $k$. A deleted particle follows its imagined path with weight zero, and a roulette on zero returns zero. A survivor always leaves with weight $w_0$, so the path fixes where its next roulette occurs.

Between roulettes $k$ and $k+1$ the particle scores $b_k$ per unit weight and its weight is multiplied by $g_k$. Both are fixed by the path. Thus $W_{k+1}=g_kW'_k$. Let $S_k$ be the score per unit weight after roulette $k$ **without further roulette**. It obeys

$$S_k=b_k+g_kS_{k+1}.$$

With $B_0$ the score before the first roulette, the actual score and the score without roulette are

$$T=B_0+\sum_k W'_kb_k,\qquad T_0=B_0+W_1S_1 .$$

To compare them, multiply the recursion for $S_k$ by $W'_k$:

$$W'_kS_k=W'_kb_k+W_{k+1}S_{k+1}.$$

Subtract $W_kS_k$ and sum over $k$. The terms $W_{k+1}S_{k+1}-W_kS_k$ cancel in pairs and leave $-W_1S_1$, since $S$ vanishes once the path has ended. Hence

$$\sum_k(W'_k-W_k)S_k=\sum_kW'_kb_k-W_1S_1=T-T_0 .$$

At fixed path, every term on the left has zero mean, so again $E[T|\omega]=T_0$. For $j<k$ the product $(W'_j-W_j)(W'_k-W_k)$ also has zero mean: averaging first over roulette $k$, with the earlier outcomes held fixed, makes the second factor zero. The variances therefore add:

$$\mathrm{Var}(T|\omega)=\sum_kE[W_k(w_0-W_k)|\omega]\,S_k^2 .$$

The law of total variance, $\mathrm{Var}\,T=\mathrm{Var}(E[T|\omega])+E[\mathrm{Var}(T|\omega)]$, then gives

$$\mathrm{Var}\,T=\mathrm{Var}\,T_0+E\Big[\sum_kW_k(w_0-W_k)S_k^2\Big].$$

## (e) The later score in a cylindrical hole

**Set up equations for the mean and mean square of the score without roulette, so that $E[S_k^2]$ can be computed.**

**Solution.** Divide the wall into rings and treat the bottom disc as one more cell. Let $P_{ij}$ be the probability that a particle leaving cell $i$ next hits cell $j$. The rows sum to less than 1 where escape is possible. The approximation is that re-emission is spread evenly over each ring and over the bottom disc. Thinner rings reduce the first error but not the second. The second is negligible here: dividing the bottom disc into 20 concentric cells changes the mean score by less than 0.001 %.

The $P_{ij}$ follow from the view factor $F(s)$ between two coaxial discs of radius $R=D/2$ at distance $s$. Draw the sphere through both rims; its radius is $\rho=\sqrt{R^2+s^2/4}$. Every line through both discs joins the two spherical caps behind them, and every line joining the caps crosses both discs. For two points on the sphere at separation $r$, both surface angles $\theta$ satisfy $r=2\rho\cos\theta$, so the diffuse kernel $\cos^2\theta/(\pi r^2)$ is the constant $1/(4\pi\rho^2)$. A cap has height $H=\rho-s/2$ and area $2\pi\rho H$, so

$$\pi R^2F(s)=\frac{(2\pi\rho H)^2}{4\pi\rho^2}=\pi H^2,\qquad F(s)=\frac{(\rho-s/2)^2}{R^2}.$$

Write $G(s)=\pi R^2F(s)$. Let ring $i$ lie between depths $a<b$ and ring $j$ between $c<d$, with $b\le c$. By reciprocity, the exchange of ring $i$ with a disc at $c$ is $G(c-b)-G(c-a)$. What crosses $c$ but not $d$ lands on ring $j$. With $A_r$ the ring area,

$$A_rP_{ij}=G(c-b)-G(c-a)-G(d-b)+G(d-a).$$

The reverse hop has the same value. For a ring of height $\Delta$, each open end takes $\pi R^2[1-F(\Delta)]/A_r$ of its emission, and the rest returns to the ring itself. For the bottom, $A_rP_{i,\rm bot}=G(L-b)-G(L-a)$; dividing the same exchange by $\pi R^2$ gives the reverse hop. The first collision has probability $e_i=F(a)-F(b)$ on a ring and $F(L)$ on the bottom.

A unit weight arriving at cell $i$ scores $U_i=\beta t_i+(1-\beta)V_i$. Here $t_i$ marks the lower half, and $V_i$ is the later score per unit weight: $U_j$ with probability $P_{ij}$, or zero on escape. Let $m_i$ and $q_i$ be the mean and mean square of $U_i$. Taking the mean of $U_i$ and of its square, with $t_i^2=t_i$,

$$m_i=\beta t_i+(1-\beta)\sum_jP_{ij}m_j,$$

$$q_i=\beta^2t_i+2\beta(1-\beta)t_i\sum_jP_{ij}m_j+(1-\beta)^2\sum_jP_{ij}q_j .$$

These are linear equations. They give $E[T_0]=\sum_ie_im_i$ and $\mathrm{Var}\,T_0=\sum_ie_iq_i-(E[T_0])^2$. The probability $\pi^{(n)}_i$ that collision $n$ occurs in cell $i$ starts from $\pi^{(1)}_i=e_i$ and evolves as $\pi^{(n+1)}_j=\sum_i\pi^{(n)}_iP_{ij}$. For a roulette just after collision $n$,

$$E[S^2]=\sum_{ij}\pi^{(n)}_iP_{ij}q_j .$$

Escaped paths are absent from $\pi^{(n)}$ and so contribute zero, as required.

## (f) Numbers for an HfCl$_4$ pulse

**Take $D=50$ nm, $L=400$ nm and $\beta=0.10$. Roulette acts when the weight falls below 0.25, with $w_0=0.50$. Find the added variance.**

**Solution.** Without roulette, 160 rings give a mean of 0.0574 and a variance of 0.02542. Going from 80 to 160 rings changes the mean by 0.24 %. In the limit of very thin rings the mean is 0.0573 and the variance 0.02541.

The weight after $n$ collisions is $0.9^n$. It first falls below 0.25 at $n=14$, because $\ln0.25/\ln0.9=13.2$. Then $w_1=0.9^{14}=0.2288$. A survivor restarts at 0.50 and needs seven more collisions, since $\ln0.5/\ln0.9=6.6$. All later roulettes therefore act at $0.50\times0.9^7=0.2391$, after collisions 21, 28 and so on.

Let $A_k$ be the chance of having survived the earlier roulettes. At fixed path $W_k$ is $w_k$ with probability $A_k$ and zero otherwise, so term $k$ of part (d) is $A_kw_k(w_0-w_k)E[S_k^2]$.

For the first roulette,

$$w_1(w_0-w_1)=0.2288\times0.2712=0.06205,$$

$$0.06205\times0.08067=5.01\times10^{-3}.$$

The promotion probability is $0.2288/0.50=0.4575$, which is $A_2$. At every later roulette it is 0.4783, so $A_3=0.4575\times0.4783=0.2188$. The next two terms are

$$0.4575\times0.06238\times0.09130=2.61\times10^{-3},$$

$$0.2188\times0.06238\times0.09469=1.29\times10^{-3}.$$

These three make $8.90\times10^{-3}$ (from unrounded values). All roulettes together add 0.01004, so the variance rises from 0.02542 to 0.03546 (0.03544 in the limit of very thin rings), a factor of about 1.4. A recursion for the second moment of the complete game, which does not use the decomposition of part (d), also gives an added variance of 0.01004.

The weight variance is nearly the same each time, because $w_k$ is close to $w_0/2$. The terms shrink because $A_k$ falls by about half each time. At the first roulette $E[S]=0.108$, whose square is 0.0117, while $E[S^2]=0.0807$. Using the squared mean would make this term about seven times too small.

$E[S_k^2]$ rises from 0.081 to 0.095 over the first three roulettes, although more paths have escaped.

Three-dimensional ray tracing, which has no rings and really deletes particles, was run with 200,000 histories for each case. It gives means of $0.0570\pm0.0004$ without and $0.0569\pm0.0004$ with roulette, and an added variance of $0.0098\pm0.0005$. The uncertainties are one standard error. The added variance agrees with the formula within one of them, and the means lie within about 1.2 of the ring value.

## (g) When the added variance is worth paying

**Compare the computing effort with and without roulette. What happens if light particles are deleted and none is promoted?**

**Solution.** The number of collisions without roulette follows from reciprocity. Paths ignore weight, so consider a hole with no sticking under a steady diffuse flux $J$ per area at the opening. Equal flux $J$ on every surface is a steady state: surface $i$ of area $A_i$ receives $J\sum_jA_jP_{ji}=JA_i\sum_jP_{ij}=JA_i$, where the sum includes the opening. Collisions per entering particle are the wall and bottom area divided by the opening area:

$$\frac{\pi DL+\pi D^2/4}{\pi D^2/4}=1+\frac{4L}{D}=33 .$$

Ray tracing gives $33.1\pm0.2$. With roulette the number falls to 8.55.

For $N$ independent histories the squared standard error is $\mathrm{Var}\,T/N$. If each collision costs the same time, a fixed effort allows $N$ inversely proportional to the collisions per history. The squared error then scales as variance times collisions, and the gain is

$$\frac{0.02542\times33.0}{0.03546\times8.55}=2.77 .$$

At 10,000 histories each, roulette is the worse choice: the standard error relative to the mean is 3.28 %, against 2.78 % without. At equal effort it allows $33.0/8.55=3.86$ times as many histories, and its error falls to $3.28\,\%/\sqrt{3.86}=1.67\,\%$. The gain refers to a baseline that follows every path to escape, and to this tally and these thresholds.

It does not show that weights are the best choice here. Suppose instead that each path ends when its molecule sticks, and scores 1 in the lower half and 0 otherwise. The variance is then $m(1-m)=0.054$, with $m$ the wanted fraction, and a history has only 5.00 collisions on average. Variance times collisions is 0.270, against 0.303 with roulette. For this example the simple simulation therefore needs about 11 % less effort than roulette for the same error. Roulette greatly improves the weighted simulation, but whether weights pay at all must be checked for each tally.

Deletion without promotion loses the later score of every particle that reaches the first threshold. The loss in the mean is

$$w_1E[S]=0.2288\times0.1082=0.0247 .$$

The estimate becomes $0.0574-0.0247=0.0326$ (from unrounded values), which is 43 % too low. More histories cannot repair this, because it is a shift of the mean. Roulette replaces the shift by noise, which averages out.

## (h) Limits of the result and of the example

**Where does the argument fail, and how does the example compare with a real deposition pulse?**

**Solution.** The roulette preserves the mean of quantities linear in the weight. For a general function $f$,

$$E[f(W')]=\frac{w}{w_0}f(w_0)+\Big(1-\frac{w}{w_0}\Big)f(0),$$

which is the straight line between the end points, not $f(w)$. For $f=w^2$ it gives $ww_0$ instead of $w^2$. The same difficulty arises if sticking depends on coverage and coverage is updated from single particles. The outcome of a roulette then changes the deposits, and through them the later sticking probabilities. The path alone no longer fixes $w$ and $S$, as part (c) requires. If coverage is held fixed during a batch of particles, the result holds within that batch for the given coverage.

The example has the rough typical conditions of HfO$_2$ deposition from HfCl$_4$: 573 K and a precursor pressure of 0.10 Torr. The sticking probability is likewise a rough value. For a molecular diameter of about 0.7 nm, the mean free path $k_BT/(\sqrt2\,\pi d^2p_{\rm gas})$, with $p_{\rm gas}$ the precursor pressure, is about 0.27 mm, some 5,000 hole diameters. This counts only collisions between precursor molecules. A nitrogen carrier gas shortens the path to roughly 18 µm at 1 Torr, still some 350 diameters, so neglecting gas-phase collisions is sound there. At 10 Torr it is about 2 µm, only some five hole depths, and the neglect becomes marginal. The molecule spans 1.4 % of the hole diameter, which the point-particle model ignores. Constant sticking is the assumption that a real pulse breaks. With about 2 adsorbed molecules per nm$^2$ at saturation, filling 10 % of the sites takes about 24 µs if the full mouth flux arrives and a fraction $\beta=0.10$ of it sticks. This is a lower bound: the wall at the mouth receives about 0.76 of that flux, which gives about 32 µs, and deeper positions receive less. The gas needs about 0.025 µs to fill the hole, estimated as $L^2/(2D_K)$ with $D_K=D\bar v/3$ and $\bar v$ the mean speed. The computed fraction thus describes an early window between these times, not a complete saturating pulse. If sticking fell by 10 % everywhere, the fraction reaching the lower half and sticking there would rise by 5.9 %, because more molecules would pass the upper half. Desorption, surface diffusion and blocking of sites by HCl are left out and have not been sized. The numerical output lists the values used here.

## Numbers as computed

```
Hole diameter, depth: 50, 400 nm
Sticking probability: 0.10
Roulette threshold, promoted weight w0: 0.25, 0.50
Temperature: 573 K; HfCl4 pressure: 0.10 Torr
Rough molecule size: 0.7 nm
Rough saturation density: 2.0 per nm^2
-- Exact moments of the ring model (160 rings), per entering molecule
Mean fraction stuck in lower half: 0.05735
Relative change of mean, 80 to 160 rings: 2.4e-03
Variance without roulette: 0.025421
Roulette 1: after collision 14, weight w 0.22877
  promotion probability w/w0: 0.45754
  weight variance w(w0-w): 0.062049
  chance of surviving earlier roulettes: 1.00000
  mean square later score E[S^2]: 0.080674
  added tally variance: 5.006e-03
Roulette 2: after collision 21, weight w 0.23915
  promotion probability w/w0: 0.47830
  weight variance w(w0-w): 0.062382
  chance of surviving earlier roulettes: 0.45754
  mean square later score E[S^2]: 0.091298
  added tally variance: 2.606e-03
Roulette 3: after collision 28, weight w 0.23915
  promotion probability w/w0: 0.47830
  weight variance w(w0-w): 0.062382
  chance of surviving earlier roulettes: 0.21884
  mean square later score E[S^2]: 0.094694
  added tally variance: 1.293e-03
Added variance, all roulettes, formula: 0.010042
Added variance, direct recursion: 0.010042
Variance with roulette: 0.035464
Variance ratio with/without: 1.3950
Mean later score E[S] at roulette 1: 0.10815
Mean if light particles are just deleted: 0.03261
Relative bias of plain deletion: -43.1 %
Collisions per history without roulette: 33.00
Collisions per history with roulette: 8.55
Efficiency gain (variance x collisions): 2.77
Relative error, 10000 histories, without roulette: 2.78 %
Relative error, 10000 histories, with roulette: 3.28 %
-- Ray tracer, 200000 histories per run (+- standard error)
Mean without roulette: 0.05695 +- 0.00035
Mean with roulette: 0.05690 +- 0.00042
Variance without roulette: 0.02520 +- 0.00023
Variance with roulette: 0.03498 +- 0.00042
Added variance: 0.00979 +- 0.00047
Collisions without roulette: 33.11 +- 0.16
Collisions with roulette: 8.53 +- 0.02
-- Neglected effects
Mean free path: 273 um; Knudsen number: 5451
Time to fill 10 % of sites at full mouth flux: 24 us
Time for gas to fill the hole: 0.025 us
Tally change if sticking falls 10 %: 5.9 %
Molecule size over hole diameter: 1.4 %
```
